\section*{Why drifting electrons damp or amplify sound in a piezoelectric crystal}

\section{More electrons need not mean more damping}

Suppose a piezoelectric slab is to carry a sound wave, and its electrons are expected to absorb in proportion to their number. The estimate works at low conductivity and then fails badly. In the gallium nitride example below, raising the conductivity tenfold from its most harmful value lowers the loss from 23 to 4.6 dB/mm (diffusion neglected). A second expectation, that resistive electrons must take energy from the wave, fails when they drift faster than sound. They still produce heat, yet the wave grows.

Both effects follow from how space charge responds to a moving electric field. The condition $\sigma/\varepsilon=\omega$, for conductivity $\sigma$, permittivity $\varepsilon$ and angular frequency $\omega$, needs a qualification: without drift, it gives the greatest loss per length when $\sigma$ is varied at fixed $\omega$. At fixed $\sigma$ it gives the greatest loss per wavelength, but not per length. Both statements leave out diffusion, which is added at the end.

\section{The field made by strain and electrons}

Take a longitudinal plane wave along $x$, with displacement $u$, strain $S=\partial u/\partial x$, stress $T$, electric field $E_1$ and electric displacement $D_1$. The material obeys
\begin{equation}
T=cS-eE_1,\qquad D_1=eS+\varepsilon E_1 ,
\end{equation}
where $c$ is the stiffness at constant field, $e$ the piezoelectric constant and $\varepsilon$ the permittivity at constant strain. Let $\rho_m$ be the mass density, and define
\begin{equation}
v_0=\sqrt{c/\rho_m},\qquad K^2=\frac{e^2}{c\varepsilon}\ll1,\qquad \omega_c=\frac{\sigma}{\varepsilon}.
\end{equation}
The rate $\omega_c$ is that at which conduction relaxes space charge.

Electrons of density $n$ and mobility $\mu$ carry the current $J=qn\mu E$, with $q>0$. A steady field $E_0$ gives them the drift velocity $v_d=-\mu E_0$ along $+x$. A density change $n_1$ makes the charge density $\rho_1=-qn_1$, so the linear change of current is
\begin{equation}
J_1=\sigma E_1+qn_1\mu E_0=\sigma E_1+\rho_1v_d .
\end{equation}
This local law needs a collision time far below the period and a mean free path far below the wavelength. Diffusion and trapping are left out for now.

Let all wave quantities vary as $e^{i(kx-\omega t)}$. Charge conservation, $\partial_t\rho_1+\partial_xJ_1=0$, gives $J_1=(\omega/k)\rho_1$. With $v_s=\omega/k$, the current law becomes
\begin{equation}
\sigma E_1=(v_s-v_d)\rho_1 .
\label{phase}
\end{equation}
Gauss's law gives $\rho_1=ikD_1$. Writing $\omega'=\omega-kv_d$, the frequency seen by the drifting electrons, we get
\begin{equation}
\sigma E_1=i\omega'D_1
\quad\Longrightarrow\quad
eS+\varepsilon E_1=-\frac{i\sigma}{\omega'}E_1 ,
\end{equation}
and therefore
\begin{equation}
E_1=-\frac{e}{\varepsilon}\,\frac{S}{1+i\omega_c/\omega'} .
\label{field}
\end{equation}

\section{Why the loss has a maximum}

Set $v_d=0$, so that $\omega'=\omega$. The mean heat per volume is
\begin{equation}
P=\frac{\sigma|E_1|^2}{2}
=\frac{e^2|S|^2}{2\varepsilon^2}\,
\frac{\sigma}{1+(\sigma/\varepsilon\omega)^2}.
\end{equation}
At low conductivity the piezoelectric field is nearly intact, but few electrons respond and $P\propto\sigma$. At high conductivity the electrons screen the field, $|E_1|\propto1/\sigma$, and $P\propto1/\sigma$.

The crossover can be read as a circuit. Since $J_1=(\omega/k)\rho_1=i\omega D_1$, conduction and displacement currents cancel:
\begin{equation}
(\sigma-i\omega\varepsilon)E_1=i\omega eS .
\end{equation}
For a given strain, the right side is a fixed current source. It feeds a conductance $\sigma$ in parallel with a capacitive susceptance $\omega\varepsilon$. With $r=\omega_c/\omega$, the heat is proportional to $r/(1+r^2)$, and
\begin{equation}
\frac{d}{dr}\frac{r}{1+r^2}=\frac{1-r^2}{(1+r^2)^2}=0
\quad\Longrightarrow\quad r=1 .
\end{equation}
At this maximum the field has fallen to $1/\sqrt2$ of its unscreened value.

\section{Loss and gain with drift}

Substituting equation~(\ref{field}) into the stress gives an effective stiffness:
\begin{equation}
T=c_{\rm eff}S,\qquad
c_{\rm eff}=c\left[1+\frac{K^2}{1+i\omega_c/\omega'}\right].
\end{equation}
The equation of motion $\rho_m\partial_t^2u=\partial_xT$, with $S=iku$, becomes $\rho_m\omega^2=k^2c_{\rm eff}$. Let $R=\omega_c/\omega'$. To first order in $K^2$,
\begin{equation}
k=\frac{\omega}{v_0}\left[1+\frac{K^2}{1+iR}\right]^{-1/2}
\simeq\frac{\omega}{v_0}\left[1-\frac{K^2}{2}\,\frac{1-iR}{1+R^2}\right].
\end{equation}
The amplitude varies as $e^{-\alpha x}$ with $\alpha=\operatorname{Im}k$. In the small term we may put $k=\omega/v_0$, so that $\omega'=\omega\gamma$ with $\gamma=1-v_d/v_0$. Then $R=r/\gamma$, and multiplying numerator and denominator of $R/(1+R^2)$ by $\gamma^2$ gives
\begin{equation}
\alpha=\frac{K^2}{2}\frac{\omega}{v_0}\,
\frac{r\gamma}{\gamma^2+r^2},\qquad r=\frac{\sigma}{\varepsilon\omega}.
\label{alpha}
\end{equation}
The replacement of $k$ requires $K^2v_d/(2v_0)\ll\sqrt{\gamma^2+r^2}$.

For a given drift with $|\gamma|\gg K^2$, the greatest loss or gain occurs at $r=|\gamma|$ and has magnitude $K^2\omega/(4v_0)$. Closer to $v_d=v_0$ the condition above fails at $r=|\gamma|$, and the best gain is smaller: for $K^2=0.0138$ it is 0.83 of this value at $v_d=1.02v_0$ and half of it at $v_d=1.005v_0$. The condition $r=1$ therefore belongs to zero drift, and also to $v_d=2v_0$. Loss turns into gain at $v_d=v_0$: there $k=\omega/v_0$ makes $\omega'=0$, the electrons see a static field and screen it completely, and the wave is neither damped nor amplified.

If frequency is varied instead, at fixed $\sigma$ and zero drift,
\begin{equation}
\alpha=\frac{K^2\omega_c}{2v_0}\frac{1}{1+(\omega_c/\omega)^2},
\qquad
\alpha\frac{2\pi v_0}{\omega}=\pi K^2\frac{r}{1+r^2}.
\end{equation}
The first expression, loss per length, rises to a plateau. The second, loss per wavelength, peaks at $\omega=\omega_c$.

\section{Where the energy for gain comes from}

The sign of $\alpha$ has a mechanical cause. Multiply the equation of motion by the particle velocity $w=\partial_tu$ and use $\partial_xw=\partial_tS$:
\begin{align}
\partial_t\!\left(\tfrac12\rho_mw^2\right)
&=\partial_x(wT)-T\partial_tS\nonumber\\
&=\partial_x(wT)-cS\partial_tS+eE_1\partial_tS .
\end{align}
Move the elastic term to the left, add $\varepsilon E_1\partial_tE_1$ to both sides, and use $\partial_tD_1=-J_1$:
\begin{equation}
\partial_t\!\left(\tfrac12\rho_mw^2+\tfrac12cS^2+\tfrac12\varepsilon E_1^2\right)
=\partial_x(wT)-J_1E_1 .
\end{equation}
Thus the wave gives the electrons a mean power $\langle J_1E_1\rangle=v_sF$ per volume, where $F=\langle\rho_1E_1\rangle$ is the mean force density that the wave exerts on them. Here $v_s$ is treated as real, which is sufficient at leading order in $K^2$. Multiplying equation~(\ref{phase}) by $E_1$ and averaging gives
\begin{equation}
\sigma\langle E_1^2\rangle=(v_s-v_d)F .
\label{force}
\end{equation}
The left side is positive. When the wave overtakes the electrons, $F>0$: the charge bunches sit where the field pushes them forward, and the wave pays for the push. When the electrons overtake the wave, equation~(\ref{phase}) reverses the phase between charge and field. The wave now holds the bunches back, and they push the wave forward.

The dc supply pays. The mean second-order current is $\mu\langle qn_1E_1\rangle=-\mu F$. To hold the dc current fixed, the steady field must change by $\Delta E_0$ with $\sigma\Delta E_0=\mu F$. The extra supply power is
\begin{equation}
J_0\Delta E_0=\sigma E_0\frac{\mu F}{\sigma}=-v_dF .
\end{equation}
For supersonic drift this is $+v_d|F|$. Of it, $v_s|F|$ goes to the wave, and the remainder $(v_d-v_s)|F|$ is the heat in equation~(\ref{force}). At fixed current, gain and resistance coexist because the supply covers both. At fixed voltage the dc current falls instead, and the supply power drops by $v_d|F|$. The total heat then drops by $(v_d+v_s)|F|$, which again leaves $v_s|F|$ for the wave.

A negative $\operatorname{Im}k$ could also describe a wave decaying towards $-x$, so the direction must be settled. Let the source grow as $e^{st}$, which replaces $\omega$ by $\omega+is$. For large $s$ the forward root is $k\simeq(\omega+is)/v_0$. It decays towards $+x$ and so belongs downstream of the source. For $K^2=0.001$, $r=1$ and $v_d=2v_0$, this root was followed from $s=3\omega$ to $s=0$. Its imaginary part changed from positive to negative, so the wave grows downstream. A wave travelling against the drift has $\gamma=1+v_d/v_0>0$ and remains damped.

A direct integration in time of the elastic and electron equations, at an amplitude small enough for the response to be linear, tests the argument. With $K^2=0.005$ and $r=1$, the amplitude damping rate divided by $\omega$ was 0.001250 without drift and $-0.001247$ at $v_d=2v_0$; at leading order the wave travels at $v_0$, so this ratio is $v_0\alpha/\omega$, for which equation~(\ref{alpha}) gives $\pm0.001250$. The correlation between charge and field changed from $+1.000$ to $-1.000$.

\section{A gallium nitride slab at 1 GHz}

Model the slab by inputs close to those of GaN, for sound along the $c$ axis at 300 K. They are chosen for the example, and the digits kept below serve to check the arithmetic, not to predict a real sample: $c=400$ GPa, $e=0.70$ C/m$^2$, relative permittivity 10, mass density 6150 kg/m$^3$ and mobility 500 cm$^2$/Vs. Then
\begin{align}
v_0&=\sqrt{\frac{4.00\times10^{11}}{6150}}=8065\ {\rm m/s},\\
K^2&=\frac{0.70^2}{(4.00\times10^{11})(8.854\times10^{-11})}=0.0138 .
\end{align}
At 1 GHz, $\sigma=\varepsilon\omega=5.56\times10^{-3}$ S/cm, which requires $n=\sigma/(q\mu)=6.9\times10^{13}$ cm$^{-3}$. The peak loss is
\begin{equation}
\frac{K^2\omega}{4v_0}
=\frac{0.01384\times6.283\times10^9}{4\times8065}\ {\rm m^{-1}}
=2.70\ {\rm mm^{-1}},
\end{equation}
or 23.4 dB/mm. Solving the field equations without expanding in $K^2$ gives 23.2 dB/mm at $r=1$ and moves the optimum to $r=1.010$.

At this fixed conductivity, the undrifted loss is 2.8, 23.2 and 43.2 dB/mm at 0.25, 1 and 4 GHz, but 0.089, 0.187 and 0.087 dB per wavelength. The two measures of loss indeed behave differently. These figures leave out diffusion, which matters at the higher frequencies: at 300 K it lowers the three losses to 2.7, 20.5 and 29.6 dB/mm and moves the peak per wavelength to about 0.9 GHz.

For this longitudinal wave along the axis, gain begins at $v_0/\mu=1.61$ kV/cm. At twice this field the gain is 23.0 dB/mm, and a 0.4 mm slab needs 129 V.

\section{What a real slab changes}

Diffusion adds $-D_n\partial_x\rho_1=D_nk^2D_1$ to the current, where $D_n$ is the diffusion constant. This replaces $\omega'$ by $\omega'+iD_nk^2$ in equation~(\ref{field}). With $a=D_nk^2$,
\begin{equation}
-\operatorname{Im}\frac{\omega'+ia}{\omega'+i(\omega_c+a)}
=\frac{\omega'\omega_c}{\omega'^2+(\omega_c+a)^2}.
\end{equation}
The $r^2$ in the denominator of equation~(\ref{alpha}) thus becomes $(r+d)^2$, with $d=\omega D_n/v_0^2$. Diffusion smooths the bunches. Without drift, the condition for greatest loss at fixed frequency is $1+(r+d)^2=2r(r+d)$, or $r=\sqrt{1+d^2}$. At fixed $\sigma$ the plateau in frequency also disappears: $r+d$ is smallest, and the loss per length greatest, at $\omega=v_0\sqrt{\omega_c/D_n}$. In the example $d=0.125$ at 1 GHz, and the gain at $v_d=2v_0$ falls from 23.0 to 20.3 dB/mm.

The result depends strongly on the electron density. If residual donors raised it to $10^{16}$ cm$^{-3}$ at the same mobility, $r$ would be about 144, and the undrifted loss would drop to about $23.4\times2/144=0.3$ dB/mm. Compensating such donors can introduce traps, which break the assumption that all the space charge drifts. If a fraction 0.7 is mobile and exchange with the traps is immediate, $v_d$ is replaced by $0.7v_d$, and the gain without diffusion becomes 16.0 dB/mm. A fraction of one half would remove it. Warming to 400 K, with mobility taken as $T^{-3/2}$ and the density and field held fixed, gives 17.5 dB/mm, again without diffusion.

Other limits differ in severity. The field is only about $10^{-3}$ of a breakdown field of 3 MV/cm. The dc heat, $5.8\times10^4$ W/cm$^3$, warms the middle of the slab by about 6 K if both faces are held cold and the thermal conductivity is 200 W/(m K). Each face must then shed about 1.2 kW/cm$^2$, which is a severe demand in continuous operation. The linear theory requires $|\rho_1|\ll qn$. At $v_d=2v_0$ and $r=1$, $|\rho_1|=ke|S|/\sqrt2$, which reaches $qn$ at a strain of $2.9\times10^{-5}$, or about 130 W/cm$^2$ of sound. The linear gain formula cannot be relied on as that level is approached.

Reflections set a practical condition. With diffusion and a rough lattice loss of 0.34 dB/mm, the forward pass gains 8.0 dB. The return pass loses $0.4\times(13.47+0.34)=5.5$ dB. The round trip at 1 GHz therefore gains 2.5 dB. Noise, however, contains other frequencies too. If the lattice loss grows as the square of frequency, the same estimate gives a largest round-trip gain of about 5.0 dB, near 2.1 GHz. Unless the two end reflections together lose more than the round-trip gain at every frequency, noise can build up and turn the amplifier into an oscillator. Meeting this condition is not enough to ensure stability, because it covers only longitudinal waves along the axis. Oblique waves need a separate check, and they can dominate. With typical GaN constants ($c_{11},c_{13},c_{33},c_{44}=390,106,398,105$ GPa and $e_{33},e_{31},e_{15}=0.73,-0.49,-0.30$ C/m$^2$), the slower quasi-shear waves 15 to 35 degrees off the axis begin to grow at only 0.9 to 1.2 kV/cm. At the working field, and before lattice loss, their best-frequency gain near 35 degrees is about twice that of the axial longitudinal wave. The numerical output lists the remaining estimates.

\section*{Values computed for the example and the checks}
\begin{verbatim}
INPUTS (GaN, rough typical values)
c33 400 GPa; e33 0.70 C/m2; eps_r 10.0
mass density 6150 kg/m3; T 300 K
mobility 500 cm2/Vs; mass 0.20 m_e
frequency 1.0 GHz; slab 0.40 mm
DERIVED
K2 0.01384; v0 8065 m/s; v0/frequency 8.06 um
sigma = eps*w: 5.563e-03 S/cm; n 6.94e+13 cm^-3
exact best sigma/(eps*w) without drift 1.0104
peak loss, formula 2.695 /mm = 23.41 dB/mm
LOSS AGAINST CONDUCTIVITY, no drift (exact; formula; field)
sigma/(eps*w)  0.1:   4.54;   4.63 dB/mm; E/E_open 0.995
sigma/(eps*w)  0.3:  12.64;  12.88 dB/mm; E/E_open 0.958
sigma/(eps*w)  1.0:  23.16;  23.41 dB/mm; E/E_open 0.707
sigma/(eps*w)  3.0:  14.01;  14.04 dB/mm; E/E_open 0.316
sigma/(eps*w) 10.0:   4.63;   4.63 dB/mm; E/E_open 0.100
LOSS AGAINST FREQUENCY, fixed sigma, no drift or diffusion
0.25 GHz: 2.75 dB/mm; 0.0887 dB per wavelength
1.00 GHz: 23.16 dB/mm; 0.1868 dB per wavelength
4.00 GHz: 43.21 dB/mm; 0.0871 dB per wavelength
LOSS AGAINST DRIFT, sigma = eps*w (exact; formula)
v_d/v0 0.0:   23.16;   23.41 dB/mm
v_d/v0 0.5:   18.70;   18.72 dB/mm
v_d/v0 1.0:    0.00;    0.00 dB/mm
v_d/v0 1.5:  -18.48;  -18.72 dB/mm
v_d/v0 2.0:  -23.01;  -23.41 dB/mm
v_d/v0 3.0:  -18.45;  -18.72 dB/mm
threshold field 1.613 kV/cm
at v_d = 2 v0: field 3.226 kV/cm; v_d 1.61e+06 cm/s; voltage 129 V
SIMULATION, K2 = 0.005 (loss rate/w; formula; phase)
r 1.0, v_d/v0 0.0: 0.001250; 0.001250; corr(rho,E) 1.000
r 3.0, v_d/v0 0.0: 0.000750; 0.000750; corr(rho,E) 1.000
r 1.0, v_d/v0 2.0: -0.001247; -0.001250; corr(rho,E) -1.000
r 0.5, v_d/v0 1.5: -0.001245; -0.001250; corr(rho,E) -1.000
NEGLECTED EFFECTS at v_d = 2 v0 (rough sizes)
diffusion w*D/v0^2 0.125: gain 23.01 -> 20.33 dB/mm
lattice loss (Q*f 1e+13 Hz) 0.34 dB/mm
only 0.7 of space charge mobile: gain 15.96 dB/mm
400 K, mobility x 0.65, same n and field: gain 17.51 dB/mm
slab: one-way net gain 8.00 dB; backward loss 13.47 dB/mm; round trip 2.47 dB
dc heat 5.79e+04 W/cm3; mid-slab rise, both faces cooled (200 W/mK) 5.8 K
electron heating (energy time 0.2 ps) 8.1 K
field/breakdown field (3 MV/cm) 1.1e-03
n/Nc 3.1e-05; k*mean free path 6.7e-03; w*tau 3.6e-04
deformation potential (8 eV)/piezo field 7.9e-04
full bunching at strain 2.9e-05, intensity 134 W/cm2
\end{verbatim}
